# Detailed Balance and the Growth Speed of a Rough Crystal Surface: a program that tests the result

```python
"""
Result under test: growth speed of a kink-rich (rough) crystal surface,
    V = d * k_plus * (1 - exp(-dmu/kT)).
d: height per molecule; k_plus, k_minus: attachment and detachment rates per site;
dmu: chemical potential of the surroundings minus that of the crystal.
For an ideal vapour dmu = kT ln(p/p_eq), and d*k_plus = volume * arriving flux.
The surface model is a ring of columns with energy J per unit height difference
between neighbours; x = dmu/kT, and rates are in units of the kink detachment rate.
Example: water-ice film on a cold stage, with rough typical material values.
"""
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.special import gammaln

kB, eV = const.k, const.e
torr = const.torr


def ring_surface(J, x, columns=5, max_slope=3):
    """Steady and Boltzmann averages of net and attachment rates per column."""
    states = [s for s in product(range(-max_slope, max_slope + 1), repeat=columns)
              if sum(s) == 0]
    index = {s: n for n, s in enumerate(states)}
    size = len(states)
    energy = np.array([J * sum(abs(v) for v in s) for s in states])
    generator = np.zeros((size, size))
    attach, detach = np.zeros(size), np.zeros(size)
    for s, a in index.items():
        for i in range(columns):
            t = list(s)
            t[i] -= 1          # the raised column lowers the slope on its right
            t[i - 1] += 1      # and raises the slope on its left
            b = index.get(tuple(t))
            if b is None:
                continue
            rate_on = np.exp(x)
            rate_off = np.exp(energy[b] - energy[a])
            generator[b, a] += rate_on
            generator[a, b] += rate_off
            attach[a] += rate_on
            detach[b] += rate_off
    generator -= np.diag(generator.sum(axis=0))
    generator[-1, :] = 1.0     # normalization replaces one redundant equation
    rhs = np.zeros(size)
    rhs[-1] = 1.0
    steady = np.linalg.solve(generator, rhs)
    boltz = np.exp(-energy)
    boltz /= boltz.sum()
    return {"steady": steady, "boltz": boltz, "size": size,
            "net": (attach - detach) @ steady / columns,
            "on": attach @ steady / columns,
            "net_boltz": (attach - detach) @ boltz / columns,
            "on_boltz": attach @ boltz / columns}


# ---- Surface model: does the law survive averaging over many kinds of site? ----
x_test = np.log(2.0)
law_factor = 1 - np.exp(-x_test)
balance = ring_surface(1.0, 0.0)
assert np.allclose(balance["steady"], balance["boltz"], atol=1e-10)
assert abs(balance["net"]) < 1e-9
bonds = [0.2, 1.0, 3.0]
ring_results = [ring_surface(J, x_test) for J in bonds]
for r in ring_results:
    assert abs(r["net_boltz"] / r["on_boltz"] - law_factor) < 1e-10
ring_factors = [r["net"] / r["on"] for r in ring_results]
# The steady state differs from the Boltzmann one, so agreement is approximate.
assert abs(ring_factors[0] / law_factor - 1) < 0.08
assert ring_factors[0] > ring_factors[1] > ring_factors[2]
assert ring_factors[2] < 0.2 * law_factor

# ---- Example inputs ----
T = 180.0                         # film temperature, K
T_wall = 295.0                    # wall temperature, K
p_eq = 4e-5 * torr                # rough equilibrium pressure of ice, Pa
volume = 0.032e-27                # rough volume per molecule, m^3
L_sub = 0.53 * eV                 # rough sublimation energy per molecule, J
gamma = 0.1                       # rough surface energy, J/m^2
cross_section = 0.5e-18           # rough collision cross-section, m^2
mass = 18.015 * const.atomic_mass
d = volume ** (1 / 3)
grain_radius = 50e-9              # chosen
conductance = 1000.0              # chosen film-to-stage conductance, W/(m^2 K)
x_s = 20e-9                       # chosen surface diffusion length, m
kT = kB * T


def flux(p, temp):
    return p / np.sqrt(2 * np.pi * mass * kB * temp)


def flux_by_quadrature(p, temp):
    mean_u = quad(lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi), 0, np.inf)[0]
    return p / (kB * temp) * np.sqrt(kB * temp / mass) * mean_u


for temp in (T, T_wall):
    assert abs(flux(p_eq, temp) / flux_by_quadrature(p_eq, temp) - 1) < 1e-7

# Ideal-gas chemical potential from Z_N = V^N/N! at equal V and T.
# The finite particle number leaves an error of order 1/N.
N_gas = 100000


def mu_over_kT(N):
    return gammaln(N + 2) - gammaln(N + 1)


for ratio in (2, 5):
    assert abs(mu_over_kT(ratio * N_gas) - mu_over_kT(N_gas) - np.log(ratio)) < 2e-5

# ---- Speeds at several pressure ratios ----
v_eq = volume * flux(p_eq, T)
ratios = [0.5, 1.1, 2.0, 5.0]
rows = []
for S in ratios:
    dmu = kT * np.log(S)
    k_plus = volume * flux(S * p_eq, T) / d
    factor = 1 - np.exp(-dmu / kT)
    V = d * k_plus * factor
    direct = volume * (flux_by_quadrature(S * p_eq, T) - flux_by_quadrature(p_eq, T))
    assert abs(V - direct) < 1e-6 * v_eq
    rows.append((S, dmu, k_plus, factor, V, d * k_plus * dmu / kT))
V_base = rows[2][4]
# Close to equilibrium the linear form errs by about half of dmu/kT.
x_small = np.log(1.1)
assert abs(rows[1][5] / rows[1][4] - 1 - x_small / 2) < x_small ** 2
# In a vapour, speed is not proportional to the bracket alone.
assert rows[3][4] / rows[2][4] > 2 * rows[3][3] / rows[2][3]


# ---- Supply by diffusion between absorbing steps ----
def captured(spacing):
    return 2 * x_s / spacing * np.tanh(spacing / (2 * x_s))


def captured_numerically(spacing, n=4000):
    h = spacing / n
    c = (x_s / h) ** 2
    bands = np.zeros((3, n - 1))
    bands[0, 1:] = -c
    bands[1, :] = 1 + 2 * c
    bands[2, :-1] = -c
    u = solve_banded((1, 1), bands, np.ones(n - 1))
    return 1 - u.sum() / n        # share not lost by evaporation from the terrace


spacings = [5e-9, 50e-9, 500e-9]
for spacing in spacings:
    assert abs(captured(spacing) / captured_numerically(spacing) - 1) < 1e-3

# ---- Neglected effects at pressure ratio 2 ----
p = 2.0 * p_eq
V_hot_gas = volume * (flux(p, T_wall) - flux(p_eq, T))

curvature_energy = 2 * gamma * volume / grain_radius


def sphere_area(v):
    return (36 * np.pi) ** (1 / 3) * v ** (2 / 3)


v_grain = 4 / 3 * np.pi * grain_radius ** 3
one_more = gamma * (sphere_area(v_grain + volume) - sphere_area(v_grain))
assert abs(one_more / curvature_energy - 1) < 1e-4
p_eq_curved = p_eq * np.exp(curvature_energy / kT)
V_curved = volume * (flux(p, T) - flux(p_eq_curved, T))

radiation = const.sigma * (T_wall ** 4 - T ** 4)      # black-surface upper bound
latent = V_base / volume * L_sub
warming = (radiation + latent) / conductance
T_warm = T + warming
pressure_rise = np.exp(L_sub / kB * (1 / T - 1 / T_warm))
log_rise = quad(lambda t: L_sub / (kB * t * t), T, T_warm)[0]
assert abs(np.log(pressure_rise) - log_rise) < 1e-9
V_warm = volume * (flux(p, T) - flux(p_eq * pressure_rise, T_warm))

p_eq_all = p_eq * pressure_rise * np.exp(curvature_energy / (kB * T_warm))
V_all = volume * (flux(p, T_wall) - flux(p_eq_all, T_warm))
collision_length = 1 / (p / kT * cross_section)
bond_J = L_sub / 6 / kT           # simple cubic: three bonds per molecule, J = bond/2

# ---- Output ----
nm = 1e9
print("SURFACE MODEL, ring of 5 columns, slopes up to 3")
print(f"number of surface shapes: {ring_results[0]['size']}")
print(f"dmu/kT: {x_test:.4f}; law 1-exp(-dmu/kT): {law_factor:.4f}")
for J, r, f in zip(bonds, ring_results, ring_factors):
    print(f"J/kT={J:.1f}: net/attachment rate={f:.4f}, "
          f"divided by law={f / law_factor:.4f}")
    print(f"  same ratio with Boltzmann weights: "
          f"{r['net_boltz'] / r['on_boltz']:.4f}")
print("ICE FILM INPUTS (material values rough)")
print(f"film temperature: {T:.0f} K; wall temperature: {T_wall:.0f} K")
print(f"equilibrium pressure: {p_eq / torr:.1e} Torr")
print(f"volume per molecule: {volume * 1e27:.3f} nm^3; height d: {d * nm:.3f} nm")
print(f"molecular mass: {mass:.3e} kg; kT: {kT / eV:.5f} eV")
print(f"sublimation energy: {L_sub / eV:.2f} eV; surface energy: {gamma:.1f} J/m^2")
print(f"simple-cubic estimate of J/kT for ice: {bond_J:.2f}")
print("SPEEDS (one temperature, full sticking)")
print(f"equilibrium flux: {flux(p_eq, T) * 1e-18:.1f} molecules/(nm^2 s)")
print(f"detachment rate per site: {v_eq / d:.2f} 1/s")
print(f"equilibrium exchange speed: {v_eq * nm:.3f} nm/s")
print(f"speed in vacuum: {-v_eq * nm:.3f} nm/s")
for S, dmu, k_plus, factor, V, linear in rows:
    print(f"p/p_eq={S:.1f}: dmu={dmu / eV:.5f} eV, k_plus={k_plus:.2f} 1/s")
    print(f"  bracket={factor:.4f}, V={V * nm:.3f} nm/s, "
          f"linear form={linear * nm:.3f} nm/s")
print(f"time per layer at p/p_eq=2: {d / V_base:.4f} s")
print(f"SUPPLY BETWEEN STEPS, diffusion length {x_s * nm:.0f} nm")
for spacing in spacings:
    print(f"step spacing {spacing * nm:.0f} nm: captured share {captured(spacing):.4f}")
print("NEGLECTED EFFECTS at p/p_eq=2")
print(f"vapour at wall temperature: V={V_hot_gas * nm:.3f} nm/s, "
      f"change {100 * (V_hot_gas / V_base - 1):.1f} %")
print(f"grain radius: {grain_radius * nm:.0f} nm; "
      f"curvature energy: {curvature_energy / eV:.6f} eV")
print(f"curved grains: V={V_curved * nm:.3f} nm/s, "
      f"change {100 * (V_curved / V_base - 1):.1f} %")
print(f"radiation: {radiation:.1f} W/m^2; latent heat: {latent:.1f} W/m^2")
print(f"stage conductance: {conductance:.0f} W/(m^2 K); warming: {warming:.3f} K")
print(f"warmed film: V={V_warm * nm:.3f} nm/s, "
      f"change {100 * (V_warm / V_base - 1):.1f} %")
print(f"all three together: V={V_all * nm:.3f} nm/s, "
      f"change {100 * (V_all / V_base - 1):.1f} %")
print(f"collision cross-section: {cross_section * 1e18:.1f} nm^2; "
      f"rough collision length: {collision_length:.2f} m")
print("ALL CHECKS PASSED")
```

Running it gives:

```
SURFACE MODEL, ring of 5 columns, slopes up to 3
number of surface shapes: 1451
dmu/kT: 0.6931; law 1-exp(-dmu/kT): 0.5000
J/kT=0.2: net/attachment rate=0.4881, divided by law=0.9762
  same ratio with Boltzmann weights: 0.5000
J/kT=1.0: net/attachment rate=0.3469, divided by law=0.6938
  same ratio with Boltzmann weights: 0.5000
J/kT=3.0: net/attachment rate=0.0225, divided by law=0.0451
  same ratio with Boltzmann weights: 0.5000
ICE FILM INPUTS (material values rough)
film temperature: 180 K; wall temperature: 295 K
equilibrium pressure: 4.0e-05 Torr
volume per molecule: 0.032 nm^3; height d: 0.317 nm
molecular mass: 2.991e-26 kg; kT: 0.01551 eV
sublimation energy: 0.53 eV; surface energy: 0.1 J/m^2
simple-cubic estimate of J/kT for ice: 5.69
SPEEDS (one temperature, full sticking)
equilibrium flux: 246.7 molecules/(nm^2 s)
detachment rate per site: 24.87 1/s
equilibrium exchange speed: 7.896 nm/s
speed in vacuum: -7.896 nm/s
p/p_eq=0.5: dmu=-0.01075 eV, k_plus=12.44 1/s
  bracket=-1.0000, V=-3.948 nm/s, linear form=-2.737 nm/s
p/p_eq=1.1: dmu=0.00148 eV, k_plus=27.36 1/s
  bracket=0.0909, V=0.790 nm/s, linear form=0.828 nm/s
p/p_eq=2.0: dmu=0.01075 eV, k_plus=49.74 1/s
  bracket=0.5000, V=7.896 nm/s, linear form=10.946 nm/s
p/p_eq=5.0: dmu=0.02496 eV, k_plus=124.35 1/s
  bracket=0.8000, V=31.584 nm/s, linear form=63.540 nm/s
time per layer at p/p_eq=2: 0.0402 s
SUPPLY BETWEEN STEPS, diffusion length 20 nm
step spacing 5 nm: captured share 0.9948
step spacing 50 nm: captured share 0.6786
step spacing 500 nm: captured share 0.0800
NEGLECTED EFFECTS at p/p_eq=2
vapour at wall temperature: V=4.440 nm/s, change -43.8 %
grain radius: 50 nm; curvature energy: 0.000799 eV
curved grains: V=7.479 nm/s, change -5.3 %
radiation: 369.9 W/m^2; latent heat: 21.0 W/m^2
stage conductance: 1000 W/(m^2 K); warming: 0.391 K
warmed film: V=7.298 nm/s, change -7.6 %
all three together: V=3.394 nm/s, change -57.0 %
collision cross-section: 0.5 nm^2; rough collision length: 0.47 m
ALL CHECKS PASSED
```
